Dear Marta,

A gate-oxide defect that charges during stress and discharges during recovery settles, under fast switching, to an occupancy set by the duty factor and independent of the frequency. Averaged over a wide spread of time constants, this occupancy traces an S-curve in the duty factor. Both results follow from a few premises.

\textbf{Premises.} The gate bias switches instantaneously between a stress level and a recovery level with period $T$. The stress level lasts $dT$ and the recovery level $(1-d)T$, where $0<d<1$ is the duty factor. The defect has two states, neutral and charged, and $f$ is the probability that it is charged. During stress it captures at the constant rate $1/\tau_c$ and does not emit. During recovery it emits at the constant rate $1/\tau_e$ and does not capture. Hence
\begin{equation}
\frac{df}{dt}=\frac{1-f}{\tau_c}\ \text{(stress)},\qquad
\frac{df}{dt}=-\frac{f}{\tau_e}\ \text{(recovery)}.
\label{eq:rate}
\end{equation}

\textbf{One cycle.} By \eqref{eq:rate}, the empty probability $1-f$ decays exponentially during stress, and $f$ itself does so during recovery. Define
\begin{equation}
x=\frac{dT}{\tau_c},\qquad y=\frac{(1-d)T}{\tau_e},\qquad a=e^{-x},\qquad b=e^{-y}.
\label{eq:ab}
\end{equation}
Let $P_n$ be the occupancy at the end of the $n$th stress phase. Recovery reduces it to $bP_n$, and the next stress phase multiplies the empty probability $1-bP_n$ by $a$. Therefore
\begin{equation}
P_{n+1}=1-a(1-bP_n)=1-a+ab\,P_n .
\label{eq:map}
\end{equation}
A periodic state requires $P_{n+1}=P_n=P$, which gives the peak occupancy $P$ and, after recovery, the trough occupancy $Q$:
\begin{equation}
P=\frac{1-a}{1-ab},\qquad Q=bP .
\label{eq:peak}
\end{equation}
Subtracting the periodic solution from \eqref{eq:map} shows that $P_n-P$ is multiplied by $ab$ in each cycle. Since $0<ab<1$, every initial occupancy leads to the same periodic state. After $n$ cycles the deviation has shrunk by $(ab)^n=e^{-n(x+y)}$, so with $t=nT$ it decays as $e^{-t/\tau_s}$, where
\begin{equation}
\frac{1}{\tau_s}=\frac{d}{\tau_c}+\frac{1-d}{\tau_e}.
\label{eq:settle}
\end{equation}

\textbf{Fast switching.} The candidate for the limit $T\to0$ is the ratio of the exponents,
\begin{equation}
f_0=\frac{x}{x+y}=\frac{1}{1+\tau_c/(r\tau_e)},\qquad r=\frac{d}{1-d},
\label{eq:limit}
\end{equation}
in which $T$ has cancelled. To prove it, introduce
\begin{equation}
g(z)=\frac{1-e^{-z}}{z}=\int_0^1 e^{-zs}\,ds,\qquad
h(z)=\frac{e^{z}-1}{z}=\int_0^1 e^{zs}\,ds .
\end{equation}
For $z>0$ the integrals show that $g$ decreases and $h$ increases with $z$. Equation \eqref{eq:peak} can be written as
\begin{equation}
P=f_0\,\frac{g(x)}{g(x+y)}>f_0,\qquad
Q=\frac{e^x-1}{e^{x+y}-1}=f_0\,\frac{h(x)}{h(x+y)}<f_0 .
\label{eq:bracket}
\end{equation}
The limit thus lies between trough and peak. Their separation has two equivalent forms,
\begin{equation}
P-Q=(1-b)P=(1-a)(1-Q).
\end{equation}
Because $1-e^{-z}<z$ for $z>0$, and both $P$ and $1-Q$ are below 1, the separation is smaller than $y$ and smaller than $x$:
\begin{equation}
0<P-f_0<P-Q<\min(x,y)<\frac{T}{\max(\tau_c,\tau_e)} .
\label{eq:bound}
\end{equation}
As $T\to0$ at fixed time constants, peak and trough both tend to $f_0$. It is enough for $T$ to be short compared with the longer of the two time constants.

\textbf{Averaging over defects.} Take many independent defects, each in its periodic state. Let $u=\ln(\tau_c/\tau_e)$ be uniformly distributed in $(-W,W)$, and let the longer time constant of every defect be at least $\tau_m$. By \eqref{eq:bound}, the average peak occupancy exceeds the average of $f_0$ by less than $T/\tau_m$. The latter average is
\begin{equation}
F=\frac{1}{2W}\int_{-W}^{W}\frac{du}{1+e^{u}/r}.
\label{eq:average}
\end{equation}
Multiplying numerator and denominator of the integrand by $e^{-u}$ identifies it as the derivative of $-\ln(e^{-u}+1/r)$. Inserting the limits gives
\begin{equation}
F=\frac{1}{2W}\ln\frac{e^{W}+1/r}{e^{-W}+1/r}
=\frac{1}{2W}\ln\frac{1+re^{W}}{1+re^{-W}} .
\label{eq:S}
\end{equation}
Let every charged defect, in addition, shift the threshold voltage by the same amount. Under continuous stress, \eqref{eq:rate} drives every occupancy to 1, so the settled AC shift divided by the settled DC shift is the average occupancy. Throughout the cycle, the occupancy of each defect lies between its trough and its peak, as does its $f_0$. By \eqref{eq:bound}, the ratio of the shifts therefore differs from $F$ by less than $T/\tau_m$ at every instant, and it tends to $F$ as $T/\tau_m\to0$.

\textbf{Shape of the curve.} Substituting $r=d/(1-d)$ and setting $p=e^W-1$, $q=1-e^{-W}$ turns \eqref{eq:S} into
\begin{equation}
F(d)=\frac{1}{2W}\ln\frac{1+pd}{1-qd},
\label{eq:Fd}
\end{equation}
which extends continuously to $F(0)=0$ and $F(1)=1$. Its derivatives are
\begin{equation}
F'=\frac{A+B}{2W},\qquad F''=\frac{B^2-A^2}{2W},\qquad
A=\frac{p}{1+pd},\quad B=\frac{q}{1-qd}.
\end{equation}
Since $p-q=pq$,
\begin{equation}
A-B=\frac{pq\,(1-2d)}{(1+pd)(1-qd)} .
\end{equation}
Both $A$ and $B$ are positive, so $F''$ is negative for $d<1/2$ and positive for $d>1/2$. The slope therefore falls from the left end to the centre and rises again towards the right end. Its extreme values are
\begin{equation}
F'(0)=F'(1)=\frac{\sinh W}{W},\qquad
F'(1/2)=\frac{2}{W}\tanh\frac{W}{2},
\label{eq:slopes}
\end{equation}
and the ratio of end slope to central slope is $\cosh^2(W/2)$. Factoring $re^W$ out of the numerator of \eqref{eq:S} gives
\begin{equation}
F=\frac12+\frac{\ln r}{2W}+\frac{1}{2W}\ln\frac{1+e^{-W}/r}{1+re^{-W}} .
\label{eq:plateau}
\end{equation}
At any fixed $d$ between 0 and 1, the last two terms vanish as $W\to\infty$, leaving $F=1/2$. At finite $W$ the plateau is inclined, with the central slope given in \eqref{eq:slopes}.

The S-shape comes from the mixture. With $\rho=\tau_c/\tau_e$, a single defect obeys
\begin{equation}
f_0=\frac{d}{\rho+(1-\rho)d},\qquad
\frac{d^2f_0}{dd^2}=-\frac{2\rho(1-\rho)}{[\rho+(1-\rho)d]^3}.
\end{equation}
The bracket equals $\rho(1-d)+d>0$, so the curve is concave for $\rho<1$ and convex for $\rho>1$. Fast capturers produce the steep rise near $d=0$, and fast emitters produce the one near $d=1$.

\textbf{Numerical illustration.} Consider a single trap with $\tau_c=$ 1 ms and $\tau_e=$ 10 ms, switched at 1 MHz with duty factor 0.25. Equation \eqref{eq:limit} gives $f_0=$ 0.769. The peak lies above the trough by 57.7 parts per million, and $f_0$ lies between them. The periodic state is approached with the time constant $\tau_s=$ 3.08 ms from \eqref{eq:settle}. Setting $r=\tau_c/\tau_e$ in \eqref{eq:limit} shows that the trap is half occupied at the duty factor $\tau_c/(\tau_c+\tau_e)=$ 0.0909.

Now place this trap in a model ensemble with an assumed half-width $W=$ 10 and an assumed lower bound $\tau_m=$ 1 ms on the longer time constant. At the same duty factor, \eqref{eq:S} gives $F=$ 0.445, and the average peak occupancy exceeds this by less than $T/\tau_m=$ 0.001. The slope of the S-curve is 0.200 at its centre and 1101 at its ends. 

Yours,\\
Henrik